# Skin depth of silicon and eddy loss in interface spin resonance: a program that tests the result

```python
"""Skin depth of silicon at 9.5 GHz and its effect on interface spin resonance.

Result under test: delta = sqrt(2 rho/(omega mu0)) is about 0.5 mm at 1 ohm cm.
A wafer of thickness d with magnetic field H1 along both faces dissipates
P = R A H1^2, R = Re[gamma tanh(gamma d/2)/(sigma + i omega eps)],
gamma^2 = i omega mu0 (sigma + i omega eps), A = area of one face.
This lowers the cavity Q: 1/Q = 1/Q0 + 1/Qs, Qs = omega W/P, W = cavity energy.
SI units inside; rho = resistivity, sigma = 1/rho, time factor exp(i omega t).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

mu0, eps0, c = sc.mu_0, sc.epsilon_0, sc.c
freq = 9.5e9
omega = 2 * np.pi * freq
eps_r = 11.7
eps = eps_r * eps0
d = 0.5e-3
ohm_cm = 1e-2                      # one ohm cm in ohm m


def skin(rho):
    return np.sqrt(2 * rho / (omega * mu0))


def decay_length(rho):
    s = omega * eps * rho
    return skin(rho) * np.sqrt(np.sqrt(1 + s * s) + s)


def gamma_of(rho, permittivity=eps):
    return np.sqrt(1j * omega * mu0 * (1 / rho + 1j * omega * permittivity))


def loss_formula(rho):
    g = gamma_of(rho)
    return (g * np.tanh(g * d / 2) / (1 / rho + 1j * omega * eps)).real


def shape(u):
    return (np.sinh(u) - np.sin(u)) / (np.cosh(u) + np.cos(u))


def solve_field(rho, length, right, permittivity=eps, n=4001):
    """Finite-difference solution of H'' = gamma^2 H, H(0)=1, H(length)=right."""
    z = np.linspace(0, length, n)
    h = z[1] - z[0]
    g2 = 1j * omega * mu0 * (1 / rho + 1j * omega * permittivity)
    bands = np.ones((3, n - 2), complex)
    bands[1] = -2 - g2 * h * h
    rhs = np.zeros(n - 2, complex)
    rhs[0] -= 1
    rhs[-1] -= right
    inner = solve_banded((1, 1), bands, rhs)
    return z, np.concatenate(([1], inner, [right]))


def loss_numeric(rho, permittivity=eps):
    """Joule heat per area for unit H1, summed over the wafer."""
    z, H = solve_field(rho, d, 1.0, permittivity)
    h = z[1] - z[0]
    E = np.diff(H) / h / (1 / rho + 1j * omega * permittivity)
    return np.sum(np.abs(E) ** 2) * h / (2 * rho)


# --- decay into a thick body, and fields and loss in a wafer
rho1 = 1 * ohm_cm
for rho in (0.1 * ohm_cm, rho1, 10 * ohm_cm):
    z, H = solve_field(rho, 14 * decay_length(rho), 0.0, n=20001)
    depth = np.interp(1.0, -np.log(np.abs(H[:-1])), z[:-1])
    assert abs(depth / decay_length(rho) - 1) < 1e-3
assert abs(decay_length(rho1) / skin(rho1) - 1) < 0.05

z, H = solve_field(rho1, d, 1.0)
mid_field = abs(H[len(H) // 2])
assert abs(mid_field * abs(np.cosh(gamma_of(rho1) * d / 2)) - 1) < 1e-5

rho_list = np.array([0.01, 0.1, 1, 10, 100]) * ohm_cm
for rho in rho_list:
    assert abs(loss_numeric(rho) / loss_formula(rho) - 1) < 1e-3
    no_disp = rho / skin(rho) * shape(d / skin(rho))
    assert abs(loss_numeric(rho, 0.0) / no_disp - 1) < 1e-3


def loss_thin(rho):
    return omega**2 * mu0**2 * d**3 / (24 * rho)


# the thin law omits the wave phase across the wafer, a few per cent here
for rho in (10 * ohm_cm, 100 * ohm_cm):
    assert abs(loss_numeric(rho) / loss_thin(rho) - 1) < 0.04
rho_heavy = 0.01 * ohm_cm
assert abs(loss_numeric(rho_heavy) / (rho_heavy / skin(rho_heavy)) - 1) < 0.01

# --- resistivity of greatest loss at fixed thickness
u_peak = minimize_scalar(lambda u: -shape(u) / u, bounds=(1, 4),
                         method="bounded").x
rho_peak = omega * mu0 * (d / u_peak) ** 2 / 2
found = minimize_scalar(lambda q: -loss_numeric(10**q * ohm_cm, 0.0),
                        bounds=(-2, 1), method="bounded",
                        options={"xatol": 1e-5}).x
assert abs(d / skin(10**found * ohm_cm) / u_peak - 1) < 0.01

# metallic resistivity whose loss would equal that of 100 ohm cm silicon
rho_match = 2 * loss_formula(100 * ohm_cm) ** 2 / (omega * mu0)
assert abs(loss_formula(rho_match) / loss_formula(100 * ohm_cm) - 1) < 1e-3

# --- TE102 cavity: width a, height b, length L, electric field along b
a, b = 22.9e-3, 10.2e-3
k = omega / c
kx = np.pi / a
kz = np.sqrt(k * k - kx * kx)
L = 2 * np.pi / kz
volume = a * b * L
energy = mu0 * volume * (k / kz) ** 2 / 8       # for unit H1

x = np.linspace(0, a, 801)
zc = np.linspace(0, L, 1601)
Ey = np.outer(np.sin(kx * x), np.sin(kz * zc))
dEx, dEz = np.gradient(Ey, x, zc, edge_order=2)
Hx, Hz = dEz / (omega * mu0), dEx / (omega * mu0)
density = eps0 * Ey**2 / 4 + mu0 * (Hx**2 + Hz**2) / 4
total = b * trapezoid(trapezoid(density, zc, axis=1), x)
H1 = np.max(np.abs(Hx[:, len(zc) // 2]))
assert abs(total / H1**2 / energy - 1) < 1e-3


def cavity_mode(layers, start=1.0 + 0j):
    """Complex frequency/omega of a layered cavity; None marks an air layer."""
    def end_field(w):
        om = w * omega
        e, slope = 0j, 1 + 0j
        for thick, rho in layers:
            q2 = om**2 * mu0 * eps0 - kx**2
            if rho is not None:
                q2 = om**2 * mu0 * eps - 1j * om * mu0 / rho - kx**2
            q = np.sqrt(q2 + 0j)
            co, si = np.cos(q * thick), np.sin(q * thick)
            e, slope = co * e + si / q * slope, -q * si * e + co * slope
        return e
    w = start
    for _ in range(40):
        t = 1e-6
        slope_w = (end_field(w + t) - end_field(w - t)) / (2 * t)
        step = end_field(w) / slope_w
        w -= step
        if abs(step) < 1e-12:
            break
    assert abs(step) < 1e-9
    return w


def q_of(w):
    return w.real / (2 * w.imag)


# a full-width wafer: the field varies as sin(kx x), so half the area counts
centred = {}
for rho in rho_list:
    w = cavity_mode([(d / 2, rho), (L / 2 - d / 2, None)])
    centred[rho] = w
    perturbative = omega * energy / (loss_formula(rho) * a * b / 2)
    assert abs(q_of(w) / perturbative - 1) < 0.05

# --- wafer displaced from the electric node by z0
z0 = 0.1e-3
offset_law = 1 + 12 * z0**2 / d**2
offset = {}
for rho in (rho1, 100 * ohm_cm):
    layers = [(L / 2 + z0 - d / 2, None), (d, rho), (L / 2 - z0 - d / 2, None)]
    offset[rho] = q_of(centred[rho]) / q_of(cavity_mode(layers, centred[rho]))
assert abs(offset[100 * ohm_cm] / offset_law - 1) < 0.05

# --- worked example: narrow strip in the cavity
width, height, Q0 = 3e-3, 10e-3, 5000.0
area = width * height


def q_sample(rho):
    return omega * energy / (loss_formula(rho) * area)


def retained(rho):
    return 1 / (1 + Q0 / q_sample(rho))


assert retained(100 * ohm_cm) > 0.9
assert all(retained(100 * ohm_cm) > retained(r) for r in rho_list[:-1])
spins = 1e12 * (area * 1e4) * 2

# --- neglected effects, n-type silicon at 300 K with rough material values
mobility, mass = 0.13, 0.26 * sc.m_e
donors = 1 / (sc.e * rho1 * mobility)
tau = mass * mobility / sc.e
sigma_ac = 1 / rho1 / (1 + 1j * omega * tau)
g_full = np.sqrt(1j * omega * mu0 * (sigma_ac + 1j * omega * eps))
delta_full = 1 / g_full.real
phi_f = sc.k * 300 / sc.e * np.log(donors / 1e16)     # n_i = 1e10 cm^-3
depletion = np.sqrt(4 * eps * phi_f / (sc.e * donors))

# donor freeze-out at 20 K, binding energy 45 meV, spin degeneracy 2
kT = sc.k * 20
Nc = 2 * (2 * np.pi * 1.08 * sc.m_e * kT / sc.h**2) ** 1.5
bind = 0.045 * sc.e / kT
n1 = Nc / 2 * np.exp(-bind)
n_cold = 2 * n1 * donors / (n1 + np.sqrt(n1 * n1 + 4 * n1 * donors))


def charge(y):                     # y = (Fermi level - band edge)/kT
    return np.log(Nc) + y - np.log(donors / (1 + 2 * np.exp(y + bind)))


y_f = brentq(charge, -60, 0, xtol=1e-12)
assert abs(Nc * np.exp(y_f) / n_cold - 1) < 1e-6
mobility_cold = 1.0
rho_cold = 1 / (sc.e * n_cold * mobility_cold)

# --- numbers for the text
print(f"frequency = {freq/1e9:.1f} GHz, omega = {omega:.4e} rad/s")
print(f"mu0 = {mu0:.4e} H/m, relative permittivity = {eps_r}")
print(f"wafer thickness d = {d*1e3:.2f} mm")
print(f"skin depth at 1 ohm cm = {skin(rho1)*1e3:.3f} mm")
print(f"d/delta at 1 ohm cm = {d/skin(rho1):.3f}")
print(f"displacement/conduction current = {omega*eps*rho1:.4f}")
print(f"decay length with displacement = {decay_length(rho1)*1e3:.3f} mm")
print(f"one-sided field factor exp(-d/delta) = {np.exp(-d/skin(rho1)):.3f}")
print(f"two-sided midplane field / H1 = {mid_field:.3f}")
print(f"thin-law loss / full loss, 1 ohm cm = "
      f"{loss_thin(rho1)/loss_formula(rho1):.3f}")
print(f"greatest loss: d/delta = {u_peak:.3f}, "
      f"rho = {rho_peak/ohm_cm:.3f} ohm cm")
print(f"metallic rho matching loss of 100 ohm cm = "
      f"{rho_match/ohm_cm:.2e} ohm cm")
print(f"cavity a, b, L = {a*1e3:.1f}, {b*1e3:.1f}, {L*1e3:.1f} mm")
print(f"cavity volume = {volume*1e6:.2f} cm3, (k/kz)^2 = {(k/kz)**2:.3f}")
print(f"omega W/H1^2 = {omega*energy:.4f} ohm m2")
print(f"strip = {width*1e3:.0f} x {height*1e3:.0f} mm, Q0 = {Q0:.0f}")
print(f"spins on two faces at 1e12 per cm2 = {spins:.1e}")
print("rho (ohm cm), skin depth (mm), decay length (mm), R (ohm), Qs, Q, Q/Q0:")
for rho in np.sort(np.append(rho_list, rho_peak)):
    print(f"  {rho/ohm_cm:7.3f} {skin(rho)*1e3:7.3f} "
          f"{decay_length(rho)*1e3:7.3f} {loss_formula(rho):8.4f} "
          f"{q_sample(rho):9.0f} {Q0*retained(rho):6.0f} {retained(rho):.3f}")
print(f"signal ratio, 100 to 1 ohm cm = "
      f"{retained(100*ohm_cm)/retained(rho1):.2f}")
print(f"offset from node = {z0*1e3:.1f} mm, thin-law factor = {offset_law:.2f}")
print(f"  full-width cavity loss factor, 1 ohm cm = {offset[rho1]:.2f}")
print(f"  full-width cavity loss factor, 100 ohm cm = "
      f"{offset[100*ohm_cm]:.2f}")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs, donors = {donors/1e6:.2e} cm^-3")
print(f"carrier inertia omega tau = {omega*tau:.4f}")
print(f"decay length with displacement and inertia = {delta_full*1e3:.3f} mm")
print(f"maximum depletion width at 300 K = {depletion*1e6:.2f} um")
print(f"20 K: free carriers/donors = {n_cold/donors:.1e}")
print(f"20 K: rho at mobility {mobility_cold*1e4:.0f} cm2/Vs = "
      f"{rho_cold/ohm_cm:.1e} ohm cm")
print("OK")
```

It prints:

```
frequency = 9.5 GHz, omega = 5.9690e+10 rad/s
mu0 = 1.2566e-06 H/m, relative permittivity = 11.7
wafer thickness d = 0.50 mm
skin depth at 1 ohm cm = 0.516 mm
d/delta at 1 ohm cm = 0.968
displacement/conduction current = 0.0618
decay length with displacement = 0.533 mm
one-sided field factor exp(-d/delta) = 0.380
two-sided midplane field / H1 = 0.996
thin-law loss / full loss, 1 ohm cm = 1.013
greatest loss: d/delta = 2.254, rho = 0.185 ohm cm
metallic rho matching loss of 100 ohm cm = 2.40e-06 ohm cm
cavity a, b, L = 22.9, 10.2, 43.5 mm
cavity volume = 10.17 cm3, (k/kz)^2 = 1.904
omega W/H1^2 = 0.1816 ohm m2
strip = 3 x 10 mm, Q0 = 5000
spins on two faces at 1e12 per cm2 = 6.0e+11
rho (ohm cm), skin depth (mm), decay length (mm), R (ohm), Qs, Q, Q/Q0:
    0.010   0.052   0.052   1.9375      3123   1923 0.385
    0.100   0.163   0.164   6.7059       902    764 0.153
    0.185   0.222   0.223   7.9116       765    663 0.133
    1.000   0.516   0.533   2.8941      2091   1474 0.295
   10.000   1.633   2.187   0.2998     20183   4007 0.801
  100.000   5.164  18.218   0.0300    201756   4879 0.976
signal ratio, 100 to 1 ohm cm = 3.31
offset from node = 0.1 mm, thin-law factor = 1.48
  full-width cavity loss factor, 1 ohm cm = 1.46
  full-width cavity loss factor, 100 ohm cm = 1.45
mobility = 1300 cm2/Vs, donors = 4.80e+15 cm^-3
carrier inertia omega tau = 0.0115
decay length with displacement and inertia = 0.530 mm
maximum depletion width at 300 K = 0.43 um
20 K: free carriers/donors = 1.5e-05
20 K: rho at mobility 10000 cm2/Vs = 8.6e+03 ohm cm
OK
```
